# Lowest subband of a nonparabolic InAs well with hard walls

## Problem

An electron moves in an InAs layer of width \(L=5\) nm between two hard walls. Its motion along the layer is set to zero, so that only the motion across the layer matters. Near the conduction-band edge the electron has mass \(m=0.023\), in units of the free-electron mass. At higher energy the band departs from a parabola, and its dispersion is modelled by

\[
E(1+aE)=\frac{k^2}{2m},\qquad a=2.7\ \text{per eV}. \tag{1}
\]

Energies are counted from the conduction-band edge of InAs. The algebra uses atomic units, \(\hbar=m_e=e=1\). For numbers in eV and nm, the factor \(1/2\) in \(k^2/(2m)\) is replaced by \(\hbar^2/(2m_e)=0.0381\) eV nm².

Find the lowest subband energy, first for a parabolic band (\(a=0\)) and then for the band (1). By how much does nonparabolicity lower the level, and why? The width and the band-edge mass are the same in both cases.

A hard wall here means that the conduction part of the wave function vanishes at the wall. This needs saying because a nonparabolic state also has a valence part, which will turn out not to vanish there.

## First estimate by scaling

The lowest state fits half a wavelength between the walls, so \(k\approx\pi/L\). For a parabolic band this gives the energy

\[
E_0=\frac{\pi^2}{2mL^2}. \tag{2}
\]

In numbers,

\[
E_0=\frac{0.0381\times 9.870}{0.023\times 25}\ \text{eV}=0.654\ \text{eV}.
\]

With the same wave number, (1) becomes \(E+aE^2=E_0\). Two regimes follow from asking which term on the left dominates.

- In a wide well \(aE\ll1\). The first term dominates and \(E\approx E_0\), which scales as \(1/L^2\).
- In a narrow well \(aE\gg1\). The second term dominates and \(E\approx\sqrt{E_0/a}\), which scales as \(1/L\).

The two expressions are equal when \(aE_0=1\). Since \(aE_0=2.7\times0.654=1.77\) at 5 nm and varies as \(1/L^2\), the crossover width is \(5\sqrt{1.77}\approx6.6\) nm. The well of the problem is close to the crossover, so neither limit can be trusted alone.

A simple interpolation adds the reciprocals of the two limits, because the smaller energy then controls the result on each side:

\[
\frac1{E_{\rm est}}=\frac1{E_0}+\sqrt{\frac{a}{E_0}}
\quad\Longrightarrow\quad
E_{\rm est}=\frac{E_0}{1+\sqrt{aE_0}}. \tag{3}
\]

With \(\sqrt{1.77}=1.33\), the estimate is \(0.654/2.33=0.28\) eV. Nonparabolicity should therefore remove roughly half of the parabolic energy.

## Exact solution of the model

### Where the dispersion comes from

Equation (1) is a law for a plane wave. To place walls we need equations in space. The smallest model that yields (1) couples a conduction envelope \(c(x)\) to a valence envelope \(v(x)\). The band edges lie at \(0\) and \(-G\), and the coupling is proportional to momentum, with strength \(P\). With the phases of the band-edge states chosen so that the equations are real,

\[
Ec=Pv',\qquad (E+G)v=-Pc'. \tag{4}
\]

The free-electron kinetic term and the remote bands are left out. Differentiating the second equation gives \((E+G)v'=-Pc''\). The first gives \(v'=Ec/P\). Inserting this and multiplying by \(P\),

\[
E(E+G)c=-P^2c''. \tag{5}
\]

For a wave of wave number \(k\), \(c''=-k^2c\), and hence

\[
E(E+G)=P^2k^2. \tag{6}
\]

Near the conduction edge \(E\ll G\), so \(E\approx P^2k^2/G\). This must equal \(k^2/(2m)\), which fixes

\[
P^2=\frac{G}{2m}. \tag{7}
\]

Putting (7) into (6) and dividing by \(G\) gives \(E(1+E/G)=k^2/(2m)\). This is (1) with \(a=1/G\). The given \(a\) thus corresponds to a gap \(G=1/2.7=0.370\) eV, and (7) gives \(P=\sqrt{0.370\times0.0381/0.023}=0.783\) eV nm.

### What the walls require

Place the walls at \(x=0\) and \(x=L\). For \(E>0\) the left side of (6) is positive, so \(k\) is real and

\[
c(x)=A\sin kx+B\cos kx.
\]

The condition \(c(0)=0\) gives \(B=0\). The condition \(c(L)=0\) then gives \(\sin kL=0\), because \(A=0\) would leave no state. Hence \(k=n\pi/L\) with \(n=1,2,\dots\), the same wave numbers as in the parabolic well. The reason is visible in (5): inside the well \(E\) is a constant, so the nonparabolicity changes the relation between energy and wave number but not the shape of \(c\).

The valence envelope follows from the second equation of (4):

\[
v(x)=-\frac{Pk}{E+G}\,A\cos kx. \tag{8}
\]

It is largest in magnitude at the walls. Requiring \(v=0\) there as well would be too much: equations (4) are of first order, and if both envelopes vanish at one point they vanish everywhere.

The choice of which envelope vanishes does matter. If \(v\) were zero at the walls and \(c\) free, then \(c'=0\) there, and a constant \(c\) with \(v=0\) would solve (4) at \(E=0\). That wall would not raise the lowest conduction level at all. Of these two conditions, \(c=0\) is the one that becomes the usual hard wall when \(a\to0\). It has the mirror property for the valence band: a constant \(v\) with \(c=0\) solves (4) at \(E=-G\), so the top valence level is not confined. Nor is it the only wall with the right parabolic limit. A wall that fixes \(|v|=|c|\), with the signs of a decaying barrier solution, also becomes the usual hard wall when \(a\to0\), yet for the present well it gives a lowest level of 0.19 eV. The condition \(c=0\) is therefore part of the statement of the model. It follows from a barrier whose conduction edge is very high while its valence edge stays fixed, as shown below.

### The energy

Since \(E\) grows with \(k\), the lowest subband has \(n=1\). Its energy \(E_1\) obeys

\[
aE_1^2+E_1-E_0=0. \tag{9}
\]

The quadratic formula gives two roots,

\[
E_\pm=\frac{-1\pm\sqrt{1+4aE_0}}{2a}.
\]

The positive root is the subband:

\[
E_1=\frac{\sqrt{1+4aE_0}-1}{2a}. \tag{10}
\]

For the present well \(\sqrt{1+4\times1.7657}=2.8395\), so

\[
E_1=\frac{2.8395-1}{2\times2.7}\ \text{eV}=0.341\ \text{eV}.
\]

The negative root is \(-3.8395/5.4=-0.711\) eV. It lies below the valence edge at \(-0.370\) eV and is a valence state of the same equations with the same wave number.

In this model the lowest subband therefore falls from 0.65 eV to 0.34 eV, or from 0.0240 to 0.0125 hartree. The drop is 0.31 eV, and 52% of the parabolic value remains.

### Why the level is lower

Equation (6) can be written as

\[
E=\frac{P^2k^2}{E+G}. \tag{11}
\]

The conduction state is pushed upward by its coupling to the valence state below it. The push is inversely proportional to the distance \(E+G\) of the level from the valence edge. The parabolic model keeps this distance at \(G\), however high the level rises. In (11) the distance grows with the level, from 0.370 eV at the band edge to \(0.341+0.370=0.711\) eV, so the push is weaker.

The same fact can be expressed through a mass. Dividing (9) by \(1+aE_1\), after writing its first two terms as \(E_1(1+aE_1)\), gives

\[
E_1=\frac{E_0}{1+aE_1}=\frac{\pi^2}{2m(1+aE_1)L^2}. \tag{12}
\]

The electron has the energy of a parabolic particle with mass \(0.023\times1.920=0.044\). This mass is defined by the ratio \(k^2/(2E)\). A mass defined by velocity is different. Differentiating (1) gives \((1+2aE)\,dE=(k/m)\,dk\), so the velocity is \(dE/dk=k/[m(1+2aE)]\) and the ratio of \(k\) to velocity is \(m(1+2aE)\). At \(E_1\) it equals \(0.023\times2.84=0.065\).

The valence share of the state measures how far it has left the simple conduction band. The squares of sine and cosine have the same integral over the well, so (8) gives

\[
\frac{\int v^2dx}{\int c^2dx}=\frac{P^2k^2}{(E_1+G)^2}=\frac{E_1}{E_1+G},
\]

where (6) was used in the last step. The valence part of the whole is then

\[
w=\frac{E_1}{2E_1+G}=\frac{aE_1}{1+2aE_1}=\frac{0.920}{2.840}=0.32. \tag{13}
\]

About one third of the lowest "conduction" state is valence-like.

### The next subband

For general \(n\), the parabolic energy is \(n^2E_0\), and (10) holds with \(E_0\) replaced by \(n^2E_0\). For \(n=2\) the square root is \(\sqrt{1+16\times1.7657}=5.41\), which gives \(E_2=4.41/5.4=0.82\) eV. The spacing \(E_2-E_1\) is 0.48 eV, whereas the parabolic spacing is \(3E_0=1.96\) eV. The higher subband is lowered much more, since its energy is larger compared with the gap. For large \(n\), (6) gives \(E_n\approx n\pi P/L-G/2\), so the model levels become equally spaced by \(\pi P/L=0.49\) eV. This is a property of the two-band equations; real InAs has other bands at such energies.

## Comparison

### How good was the scaling estimate?

The estimate was 0.28 eV and the solution is 0.34 eV, so the estimate is 18% below the solution. The sign of this error is no accident. Let \(y=\sqrt{aE_0}\). Multiplying numerator and denominator of (10) by \(\sqrt{1+4y^2}+1\) gives

\[
E_1=\frac{2E_0}{1+\sqrt{1+4y^2}},\qquad
\frac{E_1}{E_{\rm est}}=\frac{2(1+y)}{1+\sqrt{1+4y^2}}. \tag{14}
\]

For \(y>0\), \(1+4y^2<(1+2y)^2\), so the denominator of the second expression is smaller than \(2+2y\). The ratio therefore exceeds one.

Its largest value follows from a zero derivative. With \(s=\sqrt{1+4y^2}\) and \(s'=4y/s\), the condition is

\[
1+s=(1+y)\frac{4y}{s}.
\]

Multiplying by \(s\) gives \(s+s^2=4y+4y^2\). Since \(s^2=1+4y^2\), this leaves \(s=4y-1\). Squaring gives \(1+4y^2=16y^2-8y+1\), whose nonzero solution is \(y=2/3\), with \(s=5/3\). The ratio there is \((10/3)/(8/3)=5/4\). It tends to one for both small and large \(y\), so this is the maximum. The interpolation is thus at most 20% below the solution at any width, within this model.

The scaling with width can be compared too. Differentiating (9) gives \((1+2aE_1)\,dE_1=dE_0\), and \(E_0\propto L^{-2}\) gives \(dE_0=-2E_0\,dL/L\). With \(E_0=E_1(1+aE_1)\),

\[
\frac{d\ln E_1}{d\ln L}=-2\,\frac{1+aE_1}{1+2aE_1}
=-2\times\frac{1.920}{2.840}=-1.35. \tag{15}
\]

The exponent lies between the wide-well value \(-2\) and the narrow-well value \(-1\), as expected near the crossover.

### A small correction in a wide well, not here

For small \(aE_0\), one may put \(E_1\approx E_0\) into the small term of \(E_1=E_0-aE_1^2\):

\[
E_1\approx E_0(1-aE_0). \tag{16}
\]

In a 40 nm well \(E_0=0.01022\) eV, and (16) gives 0.00994 eV. A numerical diagonalization of (4) on a grid gives 0.00995 eV. The correction is then small and (16) describes it well.

In the 5 nm well, (16) gives \(0.654\,(1-1.766)=-0.50\) eV, below the band edge. Adding more terms does not help. The expansion of \(\sqrt{1+4aE_0}\) in powers of \(aE_0\) converges for \(4aE_0<1\) and diverges for \(4aE_0>1\); here \(4aE_0=7.06\). The dividing width is \(5\sqrt{7.06}\approx13\) nm. In narrower wells this series fails, and the closed form (10) should be used.

### The model beside a real well

InAs layers between AlSb barriers are a real counterpart. The mass and gap used here are rough typical values for InAs near room temperature, and 5 nm is a thin but realizable channel. The assumption that matters most among those sized here is the infinite wall.

Let the barrier have conduction edge \(V_c=2.0\) eV and valence edge \(V_v=-0.2\) eV, rough values for AlSb at the zone centre on our energy scale. Take thick barriers and the same \(P\) everywhere. Equations (4) then hold in the barrier with \(E\) replaced by \(E-V_c\) in the first and \(E+G\) by \(E-V_v\) in the second. For \(V_v<E<V_c\) the envelopes decay at the rate

\[
\kappa=\frac{\sqrt{(V_c-E)(E-V_v)}}{P}.
\]

Both envelopes are continuous at the interface, since a jump would make a derivative in (4) infinite. Let \(z\) be the distance from the well centre. Inside, \(c\propto\cos kz\) and \(v=Pk\sin kz/(E+G)\) in the same normalization. Just outside the right interface, \(c'=-\kappa c\) gives \(v=P\kappa c/(E-V_v)\). Equating \(v/c\) on the two sides at \(z=L/2\),

\[
\frac{k\tan(kL/2)}{E+G}=\frac{\kappa}{E-V_v}. \tag{17}
\]

If \(V_c\to\infty\) at fixed \(V_v\), then \(\kappa\to\infty\), the tangent must diverge, and \(kL/2\to\pi/2\): the hard wall with \(c=0\) returns. The approach is slow: at \(V_c=20\) eV the level is still 0.31 eV. If instead both barrier edges recede equally, \(V_c=-V_v\to\infty\), the right side of (17) tends to \(1/P\), \(c\) does not vanish at the wall, and the level tends to 0.19 eV. For the finite barrier, a numerical root search gives \(E=0.25\) eV, with \(\kappa=1.13\) per nm. The envelopes reach about 0.9 nm into each barrier, and the level drops by 0.09 eV, or 26% of the hard-wall value. The parabolic level would also move if its walls were made finite, so 0.25 eV should not be set against 0.65 eV as an effect of nonparabolicity alone.

Four other changes, each made alone in the hard-wall well, are smaller:

- **Width.** Adding 0.3 nm, about one InAs monolayer (one In plane and one As plane along [001]), lowers the level by 0.026 eV.
- **Temperature.** A cold sample has a wider gap, roughly 0.42 eV. At fixed \(P\), (11) then lowers the level by 0.016 eV.
- **Split-off valence band.** Let this band lie \(\Delta=0.39\) eV (rough) below the valence edge and carry one third of the squared coupling. Then (11) becomes
\[
E=P_3^2k^2\left[\frac{2}{3(E+G)}+\frac{1}{3(E+G+\Delta)}\right].
\]
With \(P_3\) adjusted to keep \(m=0.023\), the level rises by 0.015 eV. The distance to the deeper band grows by a smaller fraction as \(E\) rises, so its push weakens less.
- **Channel charge.** Let the channel hold \(10^{12}\) electrons per cm², with all the balancing positive charge on one side of the well. With relative permittivity 15 (rough), Gauss's law gives a field of 0.12 MV/cm between the two charges. Applied uniformly across the well, this field would lower the level by only about 0.0002 eV relative to the potential at the centre, according to a grid diagonalization. The linear shift vanishes because both envelope densities are symmetric about the centre. The actual field is not uniform: it falls from its full value to zero across the electron layer. The electron's potential energy is therefore curved, and its average over the state lies below its value at the centre. With this curvature included self-consistently, in the mean field of the charge, the level is lowered by about 0.0025 eV relative to the centre.

These shifts need not add when the changes are made together. Strain, the free-electron kinetic term left out of (4), remote bands and many-electron corrections are not sized here. The value 0.34 eV is thus the answer for the stated hard-wall model, while a level in an actual InAs/AlSb well of this width should be calculated with finite barriers.
